# Recombination in an ion track: the Jaffé yield

**Student:** A proton leaves a column of electrons and holes in an oxide. I want the fraction that escapes recombination, and I want to see where each factor comes from.

**Lecturer:** Then we fix the premises first.

1. The column is straight, infinitely long and uniform along its axis $z$. At $t=0$ it holds $N_0$ electron–hole pairs per unit length.
2. Both carriers start with the same Gaussian profile, $n_\pm=\dfrac{N_0}{\pi b^2}\,e^{-r^2/b^2}$, where $r$ is the distance from the axis. This defines the radius $b$.
3. Holes ($+$) and electrons ($-$) have the same mobility $\mu$ and the same diffusion coefficient $D$, both constant.
4. The field is the applied uniform field $F$, at an angle $\theta$ to the column. The field of the carriers themselves is left out of the drift term.
5. Recombination is bimolecular, at the rate $\alpha n_+n_-$ per unit volume, with constant $\alpha$. There is no trapping.
6. Recombination lowers the number of carriers in each column but leaves the shape of its profile as drift and diffusion make it.

The yield $Y$ is the number of pairs per unit length that survive as $t\to\infty$, divided by $N_0$.

## The transport equation

**Student:** The field has a component along the column too. Why should only the angle's sine matter?

**Lecturer:** Put the field in the $x$–$z$ plane. The balance of each carrier is

$$\frac{\partial n_\pm}{\partial t}=D\nabla^2n_\pm\mp\mu F\sin\theta\,\frac{\partial n_\pm}{\partial x}\mp\mu F\cos\theta\,\frac{\partial n_\pm}{\partial z}-\alpha n_+n_- .$$

The column is uniform along $z$ at the start, and no term of the equation creates a dependence on $z$. So $\partial n_\pm/\partial z=0$ and the cosine term drops out. The drift speed that remains is

$$u=\mu F\sin\theta .$$

**Student:** Now you have two coupled nonlinear equations.

**Lecturer:** Leave out the last term for a moment. Each equation is then linear, and its solution for a Gaussian start, normalised to one carrier per unit length, is

$$g_\pm=\frac{1}{\pi s}\exp\!\left[-\frac{(x\mp ut)^2+y^2}{s}\right],\qquad s=b^2+4Dt .$$

To check it, go to the frame that moves with the column, $x'=x\mp ut$. The drift term disappears there. With $r'^2=x'^2+y^2$, the time derivative is

$$\frac{\partial g}{\partial t}=4D\,\frac{\partial g}{\partial s}=4D\left(\frac{r'^2}{s^2}-\frac1s\right)g ,$$

and the two second derivatives add up to

$$D\nabla^2g=D\left(\frac{4r'^2}{s^2}-\frac4s\right)g .$$

The two sides are equal, and at $t=0$ we have $s=b^2$, as premise 2 demands.

## From profiles to a single number

**Student:** But recombination is strongest where the columns overlap. It must eat into the profiles on that side.

**Lecturer:** Premise 6 disregards that distortion. We write $n_\pm=N(t)\,g_\pm$ and see which part of the balance this form can satisfy. Since $g_\pm$ obeys the linear equation, what is left is

$$\frac{dN}{dt}\,g_\pm=-\alpha N^2g_+g_- .$$

This cannot hold at every point, because $g_\mp$ on the right varies across the column. We therefore demand it after integration over the cross-section, so that the number of carriers is balanced. As $g_\pm$ integrates to one,

$$\frac{dN}{dt}=-\alpha N^2G(t),\qquad G(t)=\iint g_+g_-\,dx\,dy .$$

The equation is the same for both carriers, so their numbers stay equal.

**Student:** And the overlap $G$?

**Lecturer:** Add the exponents. The cross terms in $x$ cancel:

$$(x-ut)^2+(x+ut)^2+2y^2=2x^2+2y^2+2u^2t^2 .$$

The Gaussian integral over the plane is $\iint e^{-2(x^2+y^2)/s}\,dx\,dy=\pi s/2$. Hence

$$G(t)=\frac{1}{(\pi s)^2}\,\frac{\pi s}{2}\,e^{-2u^2t^2/s}=\frac{1}{2\pi(b^2+4Dt)}\exp\!\left[-\frac{2u^2t^2}{b^2+4Dt}\right].$$

The prefactor describes dilution by diffusion. The exponential describes separation by drift.

**Student:** The equation for $N$ is still nonlinear.

**Lecturer:** Divide by $-N^2$. The left side becomes the derivative of $1/N$:

$$\frac{d}{dt}\frac1N=\alpha G(t)\quad\Longrightarrow\quad\frac{1}{N(\infty)}=\frac{1}{N_0}+\alpha\int_0^\infty G\,dt .$$

Multiplication by $N_0$ gives

$$\frac1Y=1+\alpha N_0\int_0^\infty G(t)\,dt .$$

## The time integral

**Student:** That integral has $t$ in the exponent as $t^2/(b^2+4Dt)$. I see no standard form.

**Lecturer:** Measure time by the logarithm of the column's spread. Let

$$b^2+4Dt=b^2e^{w},\qquad t=\frac{b^2}{4D}(e^w-1),\qquad \frac{dt}{b^2+4Dt}=\frac{dw}{4D}.$$

As $t$ runs from 0 to $\infty$, so does $w$. The exponent becomes

$$\frac{2u^2t^2}{b^2e^w}=\frac{u^2b^2}{8D^2}\,\frac{(e^w-1)^2}{e^w}=\frac{u^2b^2}{8D^2}\left(e^w-2+e^{-w}\right)=\xi(\cosh w-1),$$

with

$$\xi=\left(\frac{b\mu F\sin\theta}{2D}\right)^2 .$$

The modified Bessel function has the integral representation $K_0(\xi)=\int_0^\infty e^{-\xi\cosh w}dw$ for $\xi>0$. Therefore

$$\int_0^\infty G\,dt=\frac{1}{2\pi}\,\frac{1}{4D}\int_0^\infty e^{-\xi(\cosh w-1)}dw=\frac{e^\xi K_0(\xi)}{8\pi D},$$

and the yield is

$$\boxed{\,Y=\frac{1}{1+\dfrac{\alpha N_0}{8\pi D}\,e^{\xi}K_0(\xi)}\,}$$

## Two limits

**Student:** Switch the field off. Diffusion alone should let some carriers get away, shouldn't it?

**Lecturer:** Not from an infinite column. With $u=0$ the overlap is $G=1/[2\pi(b^2+4Dt)]$, and the number at time $t$ is

$$\frac{1}{N(t)}=\frac1{N_0}+\frac{\alpha}{8\pi D}\ln\!\left(1+\frac{4Dt}{b^2}\right).$$

The logarithm grows without bound, so $N\to0$ and $Y=0$. The same holds for a field parallel to the column, because then $\sin\theta=0$. For $\xi>0$, the integrand $e^{-\xi(\cosh w-1)}$ falls with $\xi$ at every $w>0$, so $Y$ rises with $F\sin\theta$.

**Student:** At high field $e^\xi$ explodes. Doesn't the yield collapse?

**Lecturer:** $K_0$ falls just as steeply. Keep the two factors together and put $w=v/\sqrt\xi$:

$$e^\xi K_0(\xi)=\frac{1}{\sqrt\xi}\int_0^\infty\exp\!\left[-\xi\left(\cosh\frac{v}{\sqrt\xi}-1\right)\right]dv .$$

Since $\cosh w-1\ge w^2/2$, the integrand never exceeds $e^{-v^2/2}$, and for $\xi\to\infty$ it tends to $e^{-v^2/2}$ at each $v$. By dominated convergence the integral tends to $\sqrt{\pi/2}$, so

$$e^\xi K_0(\xi)\to\sqrt{\frac{\pi}{2\xi}}=\sqrt{\frac\pi2}\,\frac{2D}{b\mu F\sin\theta}.$$

Inserted into the yield, this gives

$$\frac1Y-1\;\to\;\frac{\alpha N_0}{4\sqrt{2\pi}\;b\,\mu F\sin\theta}.$$

The recombination term falls as $1/(F\sin\theta)$. The bound on the integrand also shows that this limiting form overestimates $1/Y-1$ at any finite $\xi$, so it underestimates the yield.

**Student:** $D$ has cancelled. Can I get that without the Bessel function?

**Lecturer:** Set $D=0$ in $G$ from the start. The columns then slide apart without spreading, and

$$\int_0^\infty\frac{e^{-2u^2t^2/b^2}}{2\pi b^2}\,dt=\frac{1}{2\pi b^2}\cdot\frac12\sqrt{\frac{\pi b^2}{2u^2}}=\frac{1}{4\sqrt{2\pi}\,b\,u},$$

which is the same result.

## Removing the mobility

**Student:** For a number I would need $\alpha$, $D$ and $\mu$. That is three unknowns.

**Lecturer:** Two more premises relate them. The first is the Einstein relation for nondegenerate carriers at temperature $T$, $D=\mu k_BT/q$, with $q$ the positive elementary charge.

The second is Langevin recombination. Take a hole at the origin in a medium of permittivity $\varepsilon$, with electrons of density $n_-$ around it. Its field is $q/(4\pi\varepsilon r^2)$. Both partners move, so they approach each other with the mobility $2\mu$, and the inflow through a sphere is

$$4\pi r^2\,n_-\,2\mu\,\frac{q}{4\pi\varepsilon r^2}=\frac{2q\mu}{\varepsilon}\,n_- .$$

It doesn't depend on $r$, so a uniform $n_-$ is a steady state, and a uniform density has no diffusion current to add. If every electron that reaches the hole recombines, then

$$\alpha=\frac{2q\mu}{\varepsilon}.$$

We take this $\alpha$ to hold in the applied field as well.

**Student:** So the mobility cancels in the prefactor?

**Lecturer:** It cancels there and in $\xi$:

$$\frac{\alpha}{8\pi D}=\frac{q^2}{4\pi\varepsilon k_BT}\equiv r_c,\qquad \xi=\left(\frac{qbF\sin\theta}{2k_BT}\right)^2 .$$

The length $r_c$ is the distance at which the Coulomb energy of a pair equals $k_BT$ in magnitude. The yield becomes

$$Y=\frac{1}{1+N_0r_c\,e^\xi K_0(\xi)},\qquad \frac1Y-1\to\frac{qN_0}{2\sqrt{2\pi}\,\varepsilon\,b\,F\sin\theta}\quad(\xi\to\infty).$$

In the high-field limit the temperature has gone too.

## A proton track in an oxide film

**Student:** Then let's take 700 keV protons in SiO$_2$.

**Lecturer:** We set $b=$ 3.5 nm, $T=$ 300 K, a film thickness of 100 nm, a field of 0.1 V/nm normal to the film, and a track at $\theta=$ 45° to the field. The material enters through assumed parameters of a model oxide: a relative permittivity of 4, an energy loss of 45 eV/nm, and 18 eV spent per pair. The line density is their quotient,

$$N_0=\frac{\text{energy loss per length}}{\text{energy per pair}},$$

which is 2.50 pairs per nm.

**Student:** Is the column uniform? The proton slows down.

**Lecturer:** Its path through the film is the thickness divided by $\cos\theta$, or 141 nm. At the assumed energy loss it gives up 0.91 percent of its energy there, and we keep $N_0$ constant. The mean spacing of pairs along the track, 0.400 nm, is smaller than $b$.

Now the two dimensionless groups:

- $r_c=$ 13.9 nm, so $N_0r_c=$ 34.8.
- $\xi=$ 22.9, so $e^\xi K_0(\xi)=$ 0.260.

Their product is $1/Y-1=$ 9.07, and the yield is

$Y=$ **0.0993**.

The high-field form gives 0.0989, which is lower, as the bound requires, and within one percent of the full result.

**Student:** You integrated to infinite time. The electrodes are only 100 nm apart.

**Lecturer:** Follow each column until it has moved sideways by 10 nm. That takes the time $t$ with $ut=$ 10 nm, and by the Einstein relation $4Dt/b^2=$ 1.19 at that moment. Less than a thousandth of $\int G\,dt$ is still to come. By then each carrier has drifted 14.1 nm along the field. So, as far as drift is concerned, the part of the film farther than this from both electrodes behaves like the infinite column. For the two end zones, the infinite column is a premise.

**Student:** And premise 4? Two separated columns of opposite charge attract each other.

**Lecturer:** Test it with the survivors. A Gaussian column of one sign, still of radius $b$, holds the fraction $1-e^{-1}$ of its charge inside $r=b$. By Gauss's law its field there is

$$F_c=\frac{qN_0Y\,(1-e^{-1})}{2\pi\varepsilon b},$$

or 0.0323 V/nm. That is 0.46 times the separating field $F\sin\theta$, so it isn't small. Leaving it out is a premise that these numbers don't justify. The yield of 0.0993 is therefore the value of the Jaffé model for the assumed oxide, under the premises listed, and not a property of SiO$_2$.